# Two Equal Impurities in a Chain: Coherent and Incoherent Transmission: a program that tests the result

```python
"""Two equal onsite impurities in a one-dimensional tight-binding chain.

Result under test: with hopping -t, band E = -2 t cos k, and two sites of
energy U = 2t that lie n bonds apart, the coherent transmission at E = 0 is
1/5 for every n; adding probabilities instead of amplitudes gives 1/3.
Symbols: alpha = U/(2 t sin k); T1, R1 = transmission and reflection of one
impurity; kT = thermal energy. Energies are in eV, lengths in nm.
The example is an armchair graphene ribbon whose only open mode at E = 0
is such a chain; the full ribbon is solved without use of that fact.
"""
import numpy as np
from scipy import constants as const

HOP = 2.7            # eV, rough value for graphene
BOND = 0.142         # nm, rough value for graphene
ROWS = 41            # atoms across the ribbon
EDGE = 0.12          # rough fractional increase of the edge hopping
TEMP = 300.0         # K
KT = const.k * TEMP / const.e
G0 = 2 * const.e**2 / const.h * 1e6   # microsiemens
ETA = 1e-6           # eV, small imaginary energy for the ribbon leads


def green_chain(energy, onsite):
    """Transmission from the Green's function with exact lead self-energies."""
    k = np.arccos(-energy / (2 * HOP))
    size = len(onsite)
    h = np.diag(np.array(onsite, dtype=complex))
    h -= HOP * (np.eye(size, k=1) + np.eye(size, k=-1))
    sigma = -HOP * np.exp(1j * k)
    h[0, 0] += sigma
    h[-1, -1] += sigma
    g = np.linalg.inv(energy * np.eye(size) - h)
    return (2 * HOP * np.sin(k))**2 * abs(g[0, -1])**2


def pair(n, strength):
    onsite = np.zeros(n + 1)
    onsite[0] = onsite[-1] = strength
    return onsite


def wave_chain(energy, n, strength):
    """Transmission by stepping the site equation back from the outgoing wave."""
    k = np.arccos(-energy / (2 * HOP))
    after, here = np.exp(1j * k), np.exp(0j * k)
    for site in range(n, -1, -1):
        u = strength if site in (0, n) else 0.0
        before = (u - energy) / HOP * here - after
        after, here = here, before
    incoming = (after * np.exp(1j * k) - here) / (2j * np.sin(k))
    return 1 / abs(incoming)**2


def pair_formula(energy, n, strength):
    k = np.arccos(-energy / (2 * HOP))
    a = strength / (2 * HOP * np.sin(k))
    return 1 / (1 + 4 * a**2 * (np.cos(k * n) + a * np.sin(k * n))**2)


# ---- chain: general formula, then the band centre
rng = np.random.default_rng(4)
for _ in range(40):
    e = rng.uniform(-1.9, 1.9) * HOP
    u = rng.uniform(-4, 4) * HOP
    n = int(rng.integers(1, 30))
    exact = green_chain(e, pair(n, u))
    assert abs(exact - pair_formula(e, n, u)) < 1e-9
    assert abs(exact - wave_chain(e, n, u)) < 1e-9

centre = np.array([green_chain(0.0, pair(n, 2 * HOP)) for n in range(1, 61)])
assert np.max(abs(centre - 0.2)) < 1e-10
assert abs(green_chain(0.0, pair(7, -2 * HOP)) - 0.2) < 1e-10
print(f"separations 1 to 60, U=2t, E=0: min T = {centre.min():.10f}")
print(f"separations 1 to 60, U=2t, E=0: max T = {centre.max():.10f}")

for ratio in (1.0, 1.8, 2.0, 3.0):
    odd = green_chain(0.0, pair(5, ratio * HOP))
    even = green_chain(0.0, pair(6, ratio * HOP))
    a = ratio / 2
    assert abs(odd - 1 / (1 + 4 * a**4)) < 1e-10
    assert abs(even - 1 / (1 + 4 * a**2)) < 1e-10
    print(f"U/t = {ratio:.1f}, E=0: T(odd n) = {odd:.4f}, T(even n) = {even:.4f}")

# ---- incoherent value: explicit sum over round trips of probability
t_one = green_chain(0.0, [2 * HOP])
r_one = 1 - t_one
terms = [t_one * r_one**(2 * m) * t_one for m in range(40)]
t_inc = sum(terms)
assert abs(t_one - 0.5) < 1e-12 and abs(t_inc - 1 / 3) < 1e-12
print(f"one impurity, U=2t, E=0: T1 = {t_one:.4f}, R1 = {r_one:.4f}")
print("incoherent partial sums:", ", ".join(f"{s:.4f}" for s in np.cumsum(terms)[:4]))
print(f"incoherent transmission = {t_inc:.6f}")

k_off = 1.3          # radians per site, not a simple fraction of pi
e_off = -2 * HOP * np.cos(k_off)
u_off = 2 * HOP * np.sin(k_off)       # keeps alpha = 1
many = np.array([wave_chain(e_off, n, u_off) for n in range(1, 401)])
assert abs(many.mean() - 1 / 3) < 5e-3   # finite sample of phases
print(f"k = {k_off} rad/site, alpha=1, n=1..400: mean T = {many.mean():.4f}")
print(f"  same set: min T = {many.min():.4f}, max T = {many.max():.4f}")

# ---- thermal average of the coherent result
energies = np.linspace(-20 * KT, 20 * KT, 4001)
weight = 1 / (4 * KT * np.cosh(energies / (2 * KT))**2)
step = energies[1] - energies[0]
print(f"t = {HOP} eV, U = {2 * HOP} eV, temperature = {TEMP:.0f} K, kT = {KT:.5f} eV")
print(f"t/(2 pi kT) = {HOP / (2 * np.pi * KT):.2f} sites")
thermal = {}
for n in (2, 10, 30, 100, 1000):
    mean = np.sum(weight * wave_chain(energies, n, 2 * HOP)) * step
    j = np.arange(1, 40)
    x = 2 * np.pi * j * n * KT / HOP
    damp = 2 * x * np.exp(-x) / (1 - np.exp(-2 * x))
    series = (1 + 2 * np.sum((-0.25)**j * damp)) / 3
    assert abs(mean - series) < 1e-3   # series takes the band as linear
    thermal[n] = mean
    print(f"n = {n} ({n * 0.75 * BOND:.2f} nm): thermal T = {mean:.4f}, series {series:.4f}")
assert abs(thermal[2] - 0.2) < 2e-3 and abs(thermal[1000] - 1 / 3) < 1e-3


# ---- full armchair ribbon
def ribbon(edge):
    """Cell matrix, coupling to the next cell, and atom list (column, row)."""
    atoms = [(c, r) for c in range(4)
             for r in range(1 if c < 2 else 2, ROWS + 1, 2)]
    index = {atom: i for i, atom in enumerate(atoms)}
    h = np.zeros((len(atoms), len(atoms)))
    v = np.zeros_like(h)
    for (c, r), i in index.items():
        if c in (0, 2):                       # bond along the ribbon
            j = index[(c + 1, r)]
            h[i, j] = h[j, i] = -HOP * (1 + edge * (r in (1, ROWS)))
        else:                                 # two slanted bonds
            for row in (r - 1, r + 1):
                if 1 <= row <= ROWS:
                    j = index[((c + 1) % 4, row)]
                    if c == 1:
                        h[i, j] = h[j, i] = -HOP
                    else:
                        v[i, j] = -HOP
    return h, v, atoms


def lead_energies(energy, h, v):
    """Self-energies of both semi-infinite leads by repeated cell doubling."""
    z = (energy + 1j * ETA) * np.eye(len(h))
    forward, backward = v.astype(complex), v.T.astype(complex)
    bulk, right, left = (h.astype(complex) for _ in range(3))
    for _ in range(60):
        g = np.linalg.inv(z - bulk)
        fg, bg = forward @ g, backward @ g
        to_right, to_left = fg @ backward, bg @ forward
        right = right + to_right
        left = left + to_left
        bulk = bulk + to_right + to_left
        forward, backward = fg @ forward, bg @ backward
        if max(np.max(abs(forward)), np.max(abs(backward))) < 1e-10:
            break
    else:
        raise RuntimeError("lead iteration did not converge")
    return v.T @ np.linalg.inv(z - left) @ v, v @ np.linalg.inv(z - right) @ v.T


def ribbon_transmission(energy, h, v, leads, potentials):
    """potentials: one array of onsite energies for each device cell."""
    sig_l, sig_r = leads
    z = (energy + 1j * ETA) * np.eye(len(h))
    self_energy, product = sig_l, None
    for number, onsite in enumerate(potentials):
        a = z - h - np.diag(onsite) - self_energy
        if number == len(potentials) - 1:
            a = a - sig_r
        g = np.linalg.inv(a)
        product = g if product is None else product @ v @ g
        self_energy = v.T @ g @ v
    gam_l = 1j * (sig_l - sig_l.conj().T)
    gam_r = 1j * (sig_r - sig_r.conj().T)
    return np.trace(gam_l @ product @ gam_r @ product.conj().T).real


def columns(n, atoms, strength, single=False):
    cells = np.zeros((n // 4 + 1, len(atoms)))
    for site in (0, n):
        for i, (c, r) in enumerate(atoms):
            if c == site % 4 and (not single or r in (19, 20)):
                cells[site // 4, i] = strength
    return cells


h, v, atoms = ribbon(0.0)
leads = lead_energies(0.0, h, v)
clean = ribbon_transmission(0.0, h, v, leads, np.zeros((2, len(atoms))))
assert abs(clean - 1) < 1e-4      # finite imaginary energy
print(f"ribbon: {ROWS} rows, width {(ROWS - 1) * BOND * np.sqrt(3) / 2:.2f} nm, bond {BOND} nm")
print(f"ideal ribbon, no impurity, E=0: T = {clean:.5f}")
for n in (1, 2, 3, 10):
    value = ribbon_transmission(0.0, h, v, leads, columns(n, atoms, 2 * HOP))
    assert abs(value - 0.2) < 1e-4
    print(f"ideal ribbon, two full columns, n = {n}, E=0: T = {value:.5f}")
one_atom = ribbon_transmission(0.0, h, v, leads, columns(10, atoms, 2 * HOP, True))
assert one_atom > 0.5
print(f"ideal ribbon, one atom per column, n = 10, E=0: T = {one_atom:.4f}")
print(f"conductance quantum 2e^2/h = {G0:.3f} uS")
print(f"conductance at E=0: coherent {G0 * centre[9]:.2f} uS, incoherent {G0 * t_inc:.2f} uS")

# ---- stronger edge bonds: gap and room-temperature conductance
h, v, atoms = ribbon(EDGE)
levels = np.linalg.eigvalsh(h + v + v.T)
positive = levels[levels > 0]
half_gap, next_band = positive[0], positive[1]
estimate = 6 * EDGE * HOP / (ROWS + 1)
assert abs(2 * half_gap / estimate - 1) < 0.15   # estimate is first order
assert next_band > 10 * KT
leads = lead_energies(0.0, h, v)
in_gap = ribbon_transmission(0.0, h, v, leads, columns(10, atoms, 2 * HOP))
assert abs(in_gap) < 1e-4
nodes, node_weights = np.polynomial.legendre.leggauss(14)
s_max = np.sqrt(10 * KT - half_gap)
s = 0.5 * s_max * (nodes + 1)
open_part = blocked_part = 0.0
for sj, wj in zip(s, 0.5 * s_max * node_weights):
    for sign in (-1, 1):
        e = sign * (half_gap + sj**2)
        w = wj * 2 * sj / (4 * KT * np.cosh(e / (2 * KT))**2)
        leads = lead_energies(e, h, v)
        open_part += w * ribbon_transmission(e, h, v, leads, np.zeros((2, len(atoms))))
        blocked_part += w * ribbon_transmission(e, h, v, leads, columns(10, atoms, 2 * HOP))
expected_open = 1 - np.tanh(half_gap / (2 * KT))
assert abs(open_part - expected_open) < 5e-3     # edge singularity, finite ETA
assert blocked_part < thermal[10]
print(f"edge hopping raised by {100 * EDGE:.0f} %: gap = {2000 * half_gap:.1f} meV")
print(f"  first-order gap 6*delta*t/(N+1) = {1000 * estimate:.1f} meV")
print(f"  next subband starts at {next_band:.3f} eV = {next_band / KT:.1f} kT")
print(f"  two columns, n = 10, E=0: T = {abs(in_gap):.1e}")
print(f"  thermal T without impurities = {open_part:.4f} (from gap alone {expected_open:.4f})")
print(f"  thermal T with two columns, n = 10: {blocked_part:.4f}")
print(f"  ratio of these two = {blocked_part / open_part:.4f}")
print(f"300 K, n = 10: ideal edges {G0 * thermal[10]:.2f} uS, stronger edges {G0 * blocked_part:.2f} uS")
print("done: every assertion held")
```

Running it gives:

```
separations 1 to 60, U=2t, E=0: min T = 0.2000000000
separations 1 to 60, U=2t, E=0: max T = 0.2000000000
U/t = 1.0, E=0: T(odd n) = 0.8000, T(even n) = 0.5000
U/t = 1.8, E=0: T(odd n) = 0.2759, T(even n) = 0.2358
U/t = 2.0, E=0: T(odd n) = 0.2000, T(even n) = 0.2000
U/t = 3.0, E=0: T(odd n) = 0.0471, T(even n) = 0.1000
one impurity, U=2t, E=0: T1 = 0.5000, R1 = 0.5000
incoherent partial sums: 0.2500, 0.3125, 0.3281, 0.3320
incoherent transmission = 0.333333
k = 1.3 rad/site, alpha=1, n=1..400: mean T = 0.3332
  same set: min T = 0.1111, max T = 0.9938
t = 2.7 eV, U = 5.4 eV, temperature = 300 K, kT = 0.02585 eV
t/(2 pi kT) = 16.62 sites
n = 2 (0.21 nm): thermal T = 0.2001, series 0.2002
n = 10 (1.06 nm): thermal T = 0.2040, series 0.2040
n = 30 (3.19 nm): thermal T = 0.2393, series 0.2393
n = 100 (10.65 nm): thermal T = 0.3284, series 0.3284
n = 1000 (106.50 nm): thermal T = 0.3333, series 0.3333
ribbon: 41 rows, width 4.92 nm, bond 0.142 nm
ideal ribbon, no impurity, E=0: T = 1.00000
ideal ribbon, two full columns, n = 1, E=0: T = 0.20000
ideal ribbon, two full columns, n = 2, E=0: T = 0.19999
ideal ribbon, two full columns, n = 3, E=0: T = 0.20000
ideal ribbon, two full columns, n = 10, E=0: T = 0.19999
ideal ribbon, one atom per column, n = 10, E=0: T = 0.9800
conductance quantum 2e^2/h = 77.481 uS
conductance at E=0: coherent 15.50 uS, incoherent 25.83 uS
edge hopping raised by 12 %: gap = 43.7 meV
  first-order gap 6*delta*t/(N+1) = 46.3 meV
  next subband starts at 0.322 eV = 12.5 kT
  two columns, n = 10, E=0: T = 1.9e-09
  thermal T without impurities = 0.6006 (from gap alone 0.6007)
  thermal T with two columns, n = 10: 0.0899
  ratio of these two = 0.1497
300 K, n = 10: ideal edges 15.81 uS, stronger edges 6.97 uS
done: every assertion held
```
